# Electron shear viscosity from the quadrupole moment of the Boltzmann equation

## What has to be decided

A calculation of current flow in a narrow conductor may add a viscous term \(\nu\nabla^2\mathbf u\) to the ohmic equation for the drift velocity. Two decisions follow: which relaxation time sets \(\nu\), and whether the term is justified at the given width. The time is that of the quadrupole distortion of the Fermi surface, \(\tau_2\), not the transport time \(\tau_1\) inferred from the resistivity. For an isotropic degenerate electron gas in \(d\) dimensions,

\[
\nu=\frac{v_F^2\tau_2}{d+2},\qquad 
\nu_{3D}=\frac{v_F^2\tau_2}{5},\qquad 
\nu_{2D}=\frac{v_F^2\tau_2}{4}. \tag{1}
\]

In the copper-like example below, using \(\tau_1\) instead would give 123 cm²/s rather than 88 cm²/s. The second decision is the harder one: that example also shows a line in which (1) is a well-defined coefficient but the viscous equation is unreliable.

## Kinetic equation and relaxation times

The band is isotropic, with Fermi momentum \(p_F\) and Fermi velocity \(v_F\); it may be parabolic or linear. There is no magnetic field, and Landau interactions between quasiparticles are left out. Write

\[
f=f_0(E)+\left(-\frac{\partial f_0}{\partial E}\right)\chi(\mathbf r,\mathbf n,t),
\]

where \(\mathbf n\) is the direction of momentum. At low temperature the prefactor confines \(\chi\) to the Fermi surface, so its energy dependence is neglected. A force \(\mathbf F\) on each electron contributes \(\mathbf F\cdot\mathbf v\,\partial f_0/\partial E\) to the linearized equation. Dividing by \(-\partial f_0/\partial E\) gives

\[
\partial_t\chi+v_F\,\mathbf n\cdot\nabla\chi+C\chi=v_F\,\mathbf n\cdot\mathbf F. \tag{2}
\]

For elastic scattering, with angular brackets denoting an average over directions,

\[
(C\chi)(\mathbf n)=\big\langle w(\mathbf n\cdot\mathbf n')[\chi(\mathbf n)-\chi(\mathbf n')]\big\rangle_{\mathbf n'} .
\]

This operator commutes with rotations, so it multiplies every angular harmonic of order \(l\) by one number. To find the number in three dimensions, take \(\chi=P_l(\cos\theta)\) and evaluate at the polar axis, where \(P_l=1\):

\[
\frac1{\tau_l}=\big\langle w(\cos\gamma)[1-P_l(\cos\gamma)]\big\rangle. \tag{3}
\]

In two dimensions \(\cos l\gamma\) replaces \(P_l\). Since \(P_0=1\), \(1/\tau_0=0\), which is conservation of particle number.

Two limits show how \(\tau_2\) and \(\tau_1\) are related. If \(w\) is constant, all harmonics with \(l\ge1\) average to zero and \(\tau_2=\tau_1\). If scattering is through small angles, \(1-P_l\approx l(l+1)\gamma^2/4\) in three dimensions and \(1-\cos l\gamma\approx l^2\gamma^2/2\) in two, so \(\tau_1/\tau_2\) tends to 3 and 4 respectively. For inelastic or electron-electron collisions, (3) no longer applies, but the derivation below holds if the \(l=2\) distortion relaxes at a single rate \(1/\tau_2\). Collisions that conserve momentum contribute to \(1/\tau_2\) but not to \(1/\tau_1\).

## Drift, density and inertia

A Fermi sphere drifting at velocity \(\mathbf u\) has \(f=f_0(E-\mathbf p\cdot\mathbf u)\). To first order this is the dipole

\[
\chi_1=p_F\,\mathbf n\cdot\mathbf u .
\]

Let \(N\) be the density of states per volume (per area in 2D), including spin and valley. With degeneracy \(g\) and solid angle \(\Omega_d\), counting states gives

\[
n=\frac{g\Omega_d p_F^d}{d\,h^d},\qquad
N=\frac{g\Omega_d p_F^{d-1}}{h^d v_F},\qquad\text{so}\qquad
n=\frac{Np_Fv_F}{d}. \tag{4}
\]

The factor \(1/v_F\) in \(N\) comes from \(dE=v_F\,dp\). Using \(\langle n_in_j\rangle=\delta_{ij}/d\), the momentum density is

\[
N\langle p_Fn_i\chi_1\rangle=\frac{Np_F^2}{d}u_i=n m_*u_i,\qquad m_*=\frac{p_F}{v_F}. \tag{5}
\]

Thus \(m_*\) is the inertial mass that converts dynamic to kinematic viscosity. It is finite for a linear band too.

## The quadrupole moment

Project (2) on \(l=2\). The streaming factor \(\mathbf n\) changes \(l\) by one, so only \(\chi_1\) and \(\chi_3\) feed the quadrupole, and the force, being a dipole, drops out. The dipole supplies

\[
v_F\mathbf n\cdot\nabla\chi_1=v_Fp_F\,n_in_j\,\partial_iu_j .
\]

Its directional average, \(v_Fp_F\nabla\cdot\mathbf u/d\), belongs to the \(l=0\) equation and must be subtracted. Hence

\[
\left(\partial_t+\frac1{\tau_2}\right)\chi_2=
-v_Fp_F\left(n_in_j-\frac{\delta_{ij}}d\right)\partial_iu_j
-v_F[\mathbf n\cdot\nabla\chi_3]_2. \tag{6}
\]

For slow, smooth flow the time derivative and \(\chi_3\) are dropped; their sizes are found below. Then

\[
\chi_2=-\tau_2v_Fp_F\left(n_kn_l-\frac{\delta_{kl}}d\right)\partial_ku_l. \tag{7}
\]

Physically, electrons arriving from a faster layer carry extra momentum. This elongates the Fermi surface along a diagonal until collisions restore its shape in the time \(\tau_2\).

## From the distortion to the viscosity

The flux of momentum component \(i\) in direction \(j\) is \(\Pi_{ij}=Np_Fv_F\langle n_in_j\chi\rangle\). The isotropic part of \(\chi\) gives a pressure, and odd harmonics give zero. Inserting (7) requires a fourth-rank average. It is isotropic and symmetric in all indices, so

\[
\langle n_in_jn_kn_l\rangle=A(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).
\]

Setting \(i=j\), \(k=l\) and summing gives 1 on the left and \(A(d^2+2d)\) on the right. Therefore \(A=1/[d(d+2)]\), and the viscous stress is

\[
\begin{aligned}
\Pi_{ij}&=-Np_F^2v_F^2\tau_2
\left[\frac{\partial_iu_j+\partial_ju_i+\delta_{ij}\nabla\cdot\mathbf u}{d(d+2)}
-\frac{\delta_{ij}\nabla\cdot\mathbf u}{d^2}\right]\\
&=-\frac{Np_F^2v_F^2\tau_2}{d(d+2)}
\left[\partial_iu_j+\partial_ju_i-\frac2d\delta_{ij}\nabla\cdot\mathbf u\right].
\end{aligned}
\]

The last coefficient follows from \(1-(d+2)/d=-2/d\). The prefactor is the dynamic viscosity \(\eta\). Equation (4) turns it into

\[
\eta=\frac{n p_Fv_F\tau_2}{d+2},\qquad
\nu=\frac{\eta}{nm_*}=\frac{v_F^2\tau_2}{d+2}, \tag{8}
\]

which is (1).

Multiplying (2) by \(p_Fn_i\), averaging over directions and multiplying by \(N\) gives the momentum balance

\[
nm_*\partial_tu_i+\partial_j\Pi_{ij}=nF_i-\frac{nm_*u_i}{\tau_1}.
\]

For transverse flow \(\nabla\cdot\mathbf u=0\), so the viscous stress contributes \(-\eta\nabla^2u_i\) to \(\partial_j\Pi_{ij}\). The isotropic part \(\chi_0\) contributes the pressure gradient \(n\,\partial_i\chi_0\), which \(\nabla\cdot\mathbf u=0\) does not remove. From here on it is counted in the force, so that \(\mathbf F\) stands for \(\mathbf F-\nabla\chi_0\), and

\[
\partial_t\mathbf u=\nu\nabla^2\mathbf u-\frac{\mathbf u}{\tau_1}+\frac{\mathbf F}{m_*}. \tag{9}
\]

The two times have separate places: \(\tau_1\) in the drag, \(\tau_2\) in \(\nu\). If momentum is conserved, the drag vanishes while \(\nu\) stays finite.

## Corrections in frequency and wave number

Consider transverse flow varying as \(e^{ikx-i\omega t}\). In three dimensions let \(\mu=\cos\theta\) be measured from the gradient axis, and write

\[
\chi=\sin\theta\cos\varphi\,[a_1+a_2\mu+a_3(5\mu^2-1)].
\]

The three terms have \(l=1,2,3\). Streaming multiplies them by \(\mu\), and

\[
\mu\cdot\mu=\tfrac15(5\mu^2-1)+\tfrac15,\qquad
\mu(5\mu^2-1)=\tfrac57(7\mu^3-3\mu)+\tfrac87\mu .
\]

The term in \(7\mu^3-3\mu\) has \(l=4\) and is dropped. With \(s\) the force amplitude and \(\omega\) neglected in the \(l=3\) equation,

\[
\begin{aligned}
(1/\tau_1-i\omega)a_1+\tfrac15ikv_Fa_2&=s,\\
(1/\tau_2-i\omega)a_2+ikv_F(a_1+\tfrac87a_3)&=0,\\
a_3/\tau_3+\tfrac15ikv_Fa_2&=0.
\end{aligned}
\]

The third line gives \(a_3=-ikv_F\tau_3a_2/5\). Substitution in the second gives

\[
a_2=-\frac{ikv_F\,a_1}{1/\tau_2-i\omega+\frac8{35}k^2v_F^2\tau_3}.
\]

The first line then has the form \([1/\tau_1-i\omega+\nu(k,\omega)k^2]a_1=s\), with

\[
\nu(k,\omega)=\frac{\nu}{1-i\omega\tau_2+c\,k^2v_F^2\tau_2\tau_3},\qquad c_{3D}=\frac8{35}. \tag{10}
\]

In two dimensions the harmonics are \(\sin l\theta\), and \(\cos\theta\sin l\theta=\frac12[\sin(l+1)\theta+\sin(l-1)\theta]\). Each pair of neighbours is coupled by \(\frac12\cdot\frac12=\frac14\), so the same elimination gives \(\nu=v_F^2\tau_2/4\) and \(c_{2D}=1/4\). The local formula thus needs \(\omega\tau_2\ll1\) and \(c\,k^2v_F^2\tau_2\tau_3\ll1\). The \(k^2\) term in (10) is the leading correction and is not meant for large \(k\).

These results were tested by solving (2) on discrete directions, without harmonics, for \(w\propto[2(1-\cos\gamma)+1]^{-2}\). This kernel has \(\tau_1/\tau_2=1.535\) in three dimensions and 1.91 in two, so the two times cannot be confused. At \(kv_F\tau_2=0.05\) the solution gave \(\nu/(v_F^2\tau_2)=0.1999\) and \(0.2499\), against 0.2 and 0.25. The small deficits are the correction in (10): the \(k^2\) coefficients extracted from them were 0.2285 and 0.2499, against \(8/35=0.2286\) and 0.25.

## When the viscous equation can be trusted near a wall

A static, unforced solution of (9) decays over the viscous length \(D=\sqrt{\nu\tau_1}\). To see whether this is consistent, put \(\omega=0\) and \(k^2=-1/D_*^2\) in (10) and require \(1/\tau_1+\nu(k)k^2=0\):

\[
\frac1{\tau_1}=\frac{\nu/D_*^2}{1-c\,v_F^2\tau_2\tau_3/D_*^2}
\quad\Longrightarrow\quad
D_*^2=\nu\tau_1+c\,v_F^2\tau_2\tau_3 .
\]

Since \(v_F^2\tau_2=(d+2)\nu\),

\[
D_*^2=\nu\tau_1\left[1+(d+2)c\,\frac{\tau_3}{\tau_1}\right],\qquad
(d+2)c=\frac87\ (3D),\quad 1\ (2D). \tag{11}
\]

Higher harmonics add terms of higher order in \(\tau/\tau_1\) when the times beyond \(\tau_1\) are comparable. The wall layer is therefore viscous only if \(\tau_3\ll\tau_1\), a condition that does not involve the width.

There is also a ballistic limit. For a solution decaying as \(e^{-\kappa x}\), the left side of (2) contains \((\Gamma-\kappa v_F\cos\theta)\chi\), where \(\Gamma\) is the total out-scattering rate. When \(\kappa\ge\Gamma/v_F\) this factor vanishes at some angle, and a continuum of directional solutions appears, with decay lengths up to \(v_F/\Gamma\). A viscous layer is the slowest-decaying part of the flow only if its length exceeds \(v_F/\Gamma\).

## Three dimensions: a copper-like line

Take \(E_F=7.0\) eV, the free-electron mass, \(\tau_1=25\) fs, 300 K and a 20 nm line. These are rough values for copper. They give \(v_F=1.569\times10^6\) m/s and \(k_F=13.6\) nm\(^{-1}\).

Phonons are taken as the scatterers. In a jellium model the squared coupling varies as \((q^2/\omega_q)/(q^2+q_s^2)^2\), and the high-temperature phonon number as \(1/\omega_q\). As a further simplification, take \(\omega_q\propto q\) for all momentum transfers up to \(2k_F\), although phonons follow this law only at small \(q\). The ratios of the relaxation times found below depend on this choice. The factors of \(q\) outside the screening then cancel:

\[
w\propto\frac1{(q^2+q_s^2)^2},\qquad q^2=2k_F^2(1-\cos\gamma).
\]

Thomas-Fermi screening gives \(q_s^2=e^2N/\varepsilon_0=1.775\,k_F^2\). Equation (3), scaled to the chosen \(\tau_1\), yields \(\tau_2=17.9\) fs and \(\tau_3=16.3\) fs. Hence

\[
\nu=\frac{(1.569\times10^6\ \mathrm{m/s})^2(17.9\times10^{-15}\ \mathrm s)}5
=0.0088\ \mathrm{m^2/s}=88\ \mathrm{cm^2/s}.
\]

The viscous length is \(D=14.85\) nm, but the correction \(8\tau_3/(7\tau_1)\) in (11) is 0.74, which is not small. The ballistic edge, with \(1/\Gamma=15.6\) fs, is 24.5 nm. The longest decay length found with the higher harmonics kept coincides with that edge to the printed digits, so no separate viscous layer is seen in this model.

Across the line, a flow component with \(k=\pi/W\) has \(\nu(k)/\nu=0.38\) at \(W=20\) nm when all harmonics are kept; (10), which is outside its range here, would give 0.20. The ratio reaches 0.9 at \(W=115\) nm. There, however, the viscous term relative to the ohmic drag is small: \(0.9\,(kD)^2=0.9\,(\pi\times14.85/115)^2\approx0.15\). For this kernel, where the local viscosity is accurate to 10% or better, it thus adds at most about 15% to the drag on this flow component. The figure is not a general bound. Cutting the same kernel off at the Debye wave number \(2^{1/3}k_F\) gives \(\tau_2=10.9\) fs, \(\nu=54\) cm²/s, a ratio of 0.9 at \(W=64\) nm with a 30% addition there, and a separate decay length of 14 nm above a ballistic edge of 12 nm. Using \(\omega_q^2\propto q^2/(q^2+q_s^2)\) instead gives \(\tau_2=21.1\) fs, 104 cm²/s, 139 nm and 12%. The effect on the total current also depends on the walls. For such lines, solve (2) with boundary scattering rather than (9).

Four other neglected effects, each estimated in a simple model, are smaller than the nonlocality at \(W=20\) nm:

- **Band anisotropy.** A cubic warping that makes the Fermi radius 10% larger along [111] than along [100], at fixed \(E_F\) and a common relaxation time, splits the viscosity into 0.94 and 1.14 times the spherical value for shear on the cube axes and turned by 45°. Real copper has necks along [111], which this warping does not contain.
- **Phonon energy.** For a rough Debye temperature of 340 K, the thermal factor in the scattering rate, averaged over the thermally active electrons, is 0.90 of its quasi-elastic value at the top of the phonon spectrum.
- **Temperature.** Thermal smearing at constant \(\tau_2\) changes \(\nu\) by a fraction \(6\times10^{-5}\).
- **Electron-electron collisions.** Their scale \(\hbar E_F/(k_BT)^2\), which omits numerical prefactors, is about 6900 fs, far longer than \(\tau_2\).

Real narrow lines also scatter electrons at surfaces and grain boundaries. The bulk value of \(\tau_1\) used here omits both, and their effect was not computed.

## Two dimensions: a graphene-like ribbon

Take a density of \(2\times10^{12}\) cm\(^{-2}\), \(v_F=10^6\) m/s, 300 K and a 2000 nm ribbon. The round times \(\tau_1=1.0\), \(\tau_2=0.2\) and \(\tau_3=0.3\) ps are model inputs, with all harmonics above \(l=3\) also relaxing in 0.3 ps. Then \(E_F=0.165\) eV, and the mobility \(ev_F^2\tau_1/E_F\) is \(6.1\times10^4\) cm²/Vs. That belongs to clean, encapsulated sheets and is far above what a disordered ribbon would have. The electron-electron scale \(\hbar E_F/(k_BT)^2=0.16\) ps omits numerical prefactors, but shows that the chosen \(\tau_2\) is of a reasonable order. The viscosity is

\[
\nu=\frac{(10^6\ \mathrm{m/s})^2(0.2\times10^{-12}\ \mathrm s)}4
=0.050\ \mathrm{m^2/s}=500\ \mathrm{cm^2/s}.
\]

At \(k=\pi/W\), \(\nu(k)/\nu=0.97\) with all harmonics kept (0.96 from (10)), so the local coefficient serves for this slowest component of the profile. The deviation grows with \(k\), and sharper parts of the profile are described less well. The wall layer is less secure. Here \(D=224\) nm and \(\tau_3/\tau_1=0.3\), while the longest decay length with the higher harmonics kept is 300 nm. This equals the ballistic edge \(v_F\tau_3\). For these inputs the slowest decay from a wall is not the viscous one. That follows from the 0.3 ps chosen for \(l\ge3\), not from \(\tau_2/\tau_1\): with the same \(\tau_1\) and \(\tau_2\) and all harmonics from \(l=3\) relaxing in 0.2 ps, a separate mode of 250 nm lies above the 200 nm edge. The chosen times stand for inelastic collisions; no non-negative elastic kernel in (3) produces them.

Two assumptions deserve attention in a real sheet. In two dimensions, electron-electron collisions can relax odd harmonics slowly. If those with \(l\ge3\) relax in \(\tau_1\) and the even ones in \(\tau_2\), \(\nu(k)/\nu\) falls to 0.90 at the same width, and the longest decay length becomes \(v_F\sqrt{\tau_1\tau_2}=447\) nm, twice \(D\); no single rate \(\Gamma\) then sets the ballistic edge. Degeneracy is also only moderate, with \(k_BT/E_F=0.16\). If \(\tau_2\) is proportional to energy and each energy shell relaxes independently, thermal averaging at fixed electron density multiplies \(\nu\) by 1.18. Thermally excited holes number about \(10^{-4}\) of the electrons and can be ignored here.

## Use in a calculation

Obtain \(\tau_2\) and \(\tau_3\) from the collision kernel through (3), or from a collision model that relaxes these harmonics, and insert \(\tau_2\) in (1). A resistivity supplies \(\tau_1\) alone, which can replace \(\tau_2\) if scattering is isotropic and momentum-conserving collisions are negligible. Before using (9), check \(\omega\tau_2\ll1\) and \(c\,k^2v_F^2\tau_2\tau_3\ll1\) for the flow pattern. For the wall layer, check both \(\tau_3\ll\tau_1\) and that \(D\) exceeds the ballistic length \(v_F/\Gamma\). If any of these fails, keep the higher harmonics or solve (2) directly. Equation (9) also needs a boundary condition at the walls, which is not derived here. The numerical output below lists the values for both examples.

## Calculated quantities

```
Test 2D: tau1/tau2 of test kernel = 1.9098
Test 2D: nu/(vF^2 tau2), direct solution = 0.24988
Test 2D: nu/(vF^2 tau2), formula = 0.25000
Test 2D: k^2 coefficient, direct = 0.24992, formula = 0.25000
Test 3D: tau1/tau2 of test kernel = 1.5350
Test 3D: nu/(vF^2 tau2), direct solution = 0.19990
Test 3D: nu/(vF^2 tau2), formula = 0.20000
Test 3D: k^2 coefficient, direct = 0.22848, formula = 0.22857
Cu-like inputs: EF = 7.0 eV, tau1 = 25 fs, T = 300 K
Cu-like: line width = 20 nm
Cu-like: vF = 1.5692e+06 m/s, kF = 13.555 1/nm
Cu-like: density = 8.411e+22 cm^-3
Cu-like: screening qs^2/kF^2 = 1.7751
Cu-like: tau2 = 17.90 fs, tau3 = 16.29 fs
Cu-like: total scattering time = 15.60 fs
Cu-like: nu = vF^2 tau2/5 = 88.16 cm^2/s = 0.00882 m^2/s
Cu-like: value if tau1 were used = 123.12 cm^2/s
Cu-like: dynamic viscosity n m nu = 0.675 mPa s
Cu-like: mean free path vF tau1 = 39.23 nm
Cu-like: viscous length sqrt(nu tau1) = 14.85 nm
Cu-like: correction 8 tau3/(7 tau1) = 0.744
Cu-like: longest kinetic decay length = 24.48 nm
Cu-like: continuum edge vF tau_total = 24.48 nm
Cu-like: nu(k)/nu at k = pi/width = 0.382
Cu-like: width where nu(k)/nu = 0.9 is 115 nm
Cu-like warped surface: radius 111 over 100 = 1.103
Cu-like warped surface: nu/nu_sphere on cube axes = 0.941
Cu-like warped surface: nu/nu_sphere turned 45 deg = 1.138
Cu-like: phonon inelasticity factor at 340 K Debye edge = 0.900
Cu-like: thermal smearing changes nu by 5.61e-05 (fraction)
Cu-like: e-e time scale hbar EF/(kT)^2 = 6894 fs
Graphene-like inputs: density = 2.0e+12 cm^-2, vF = 1.0e+06 m/s
Graphene-like inputs: tau1, tau2, tau3 = 1.0, 0.2, 0.3 ps
Graphene-like: ribbon width = 2000 nm, T = 300 K
Graphene-like: EF = 0.1650 eV, kT/EF = 0.1567
Graphene-like: mobility = 6.061e+04 cm^2/Vs
Graphene-like: e-e time scale hbar EF/(kT)^2 = 0.162 ps
Graphene-like: nu = vF^2 tau2/4 = 500.0 cm^2/s = 0.0500 m^2/s
Graphene-like: viscous length sqrt(nu tau1) = 223.6 nm
Graphene-like: correction tau3/tau1 = 0.300
Graphene-like: longest kinetic decay length = 300.0 nm
Graphene-like: nu(k)/nu at k = pi/width = 0.9660
Graphene-like: same, odd l>=3 at tau1, even at tau2 = 0.9001
Graphene-like: thermal factor on nu if tau2 ~ E = 1.1833
Graphene-like: hole/electron density ratio = 1.08e-04
```
